# Wannier interpolation: Wigner-Seitz and minimal-distance lattice vectors under relabelling

## Choosing lattice vectors in Wannier interpolation

### A chain on two k points

Take a Rice-Mele chain with lattice constant $a$, an orbital 1 at $\tau_1=0$ with energy $+\Delta$, and an orbital 2 at $\tau_2=a/2$ with energy $-\Delta$. Hartree atomic units are used. Let $|nR\rangle$ be orbital $n$ in cell $R$, $H_{mn}(R)=\langle m0|H|nR\rangle$ and $H(q)=\sum_R e^{iqR}H(R)$. Orbital 1 couples to its two neighbours, $H_{12}(0)=t_1$ and $H_{12}(-a)=t_2$, so

$$H_{12}(q)=t_1+t_2e^{-iqa},\qquad E_\pm=\pm\sqrt{\Delta^2+|H_{12}|^2}.$$

Suppose $H$ is known at $k=0$ and $k=\pi/a$ alone, where $H_{12}=t_1\pm t_2$. Half the sum gives $t_1$ and half the difference gives $t_2$. At these two points $e^{ikR}$ depends only on whether $R/a$ is even or odd, so the data do not say on which even or odd $R$ the two numbers sit.

One rule takes the shortest $R$. The even class gets $R=0$. In the odd class $\pm a$ tie and share $t_2$ equally, so $H_{12}^{\rm WS}=t_1+t_2\cos qa$. A second rule takes the shortest hop $|R+\tau_2-\tau_1|$. It gives $R=0$ again, and in the odd class $R=-a$ (hop $a/2$) beats $R=a$ (hop $3a/2$), so $H_{12}^{\rm MD}=t_1+t_2e^{-iqa}$, the true function.

Now assign to cell $R$ the orbital 2 on the left, $|2R\rangle'=|2,R-a\rangle$. The crystal is unchanged, but $\tau_2'=-a/2$, $H'_{12}(0)=t_2$ and $H'_{12}(a)=t_1$. The first rule gives $t_2+t_1\cos qa$. The second picks $R=a$ in the odd class (hop $a/2$) and gives $t_2+t_1e^{iqa}=e^{iqa}H_{12}(q)$, with the modulus unchanged. At $qa=\pi/2$, with $t_1=-0.10$, $t_2=-0.05$ and $\Delta=0.02$ Ha, the upper band is $\sqrt{\Delta^2+t_1^2+t_2^2}=\sqrt{0.0129}=0.1136$ Ha from the second rule in both labellings. The first rule gives $\sqrt{\Delta^2+t_1^2}=0.1020$ Ha before and $\sqrt{\Delta^2+t_2^2}=0.0539$ Ha after the change of name.

### What a mesh determines

The formulas are written for two dimensions and carry over to three by adding an index. The mesh is $\mathbf k=\sum_i (j_i/N_i)\mathbf b_i$ with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$ and $N=N_1N_2$ points. Supercell vectors $\mathbf T$ are integer combinations of $\mathbf A_i=N_i\mathbf a_i$, and $\ell$ is the length of the shortest. The class $c=[\mathbf R]$ is the set of all $\mathbf R+\mathbf T$. The sum $\sum_{\mathbf R}|H_{mn}(\mathbf R)|$ is assumed to converge. Since $N^{-1}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf R}$ is 1 for $\mathbf R\in[0]$ and 0 otherwise (a geometric sum in each $j_i$),

$$\bar H(c)=\frac1N\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf R}H(\mathbf k)=\sum_{\mathbf R'}H(\mathbf R')\,\frac1N\sum_{\mathbf k}e^{i\mathbf k\cdot(\mathbf R'-\mathbf R)}=\sum_{\mathbf R'\in c}H(\mathbf R').\tag{1}$$

An interpolant places each $\bar H_{mn}(c)$ on a finite set $S_{mn}(c)\subset c$ of $\nu$ vectors with weight $1/\nu$ each:

$$H^{\rm int}_{mn}(\mathbf q)=\sum_c\bar H_{mn}(c)\,\mu_c(\mathbf q),\qquad \mu_c(\mathbf q)=\frac1{\nu}\sum_{\mathbf R\in S_{mn}(c)}e^{i\mathbf q\cdot\mathbf R}.\tag{2}$$

At a mesh point all members of $c$ have the same phase, so (2) is the inverse transform of (1) and returns $H(\mathbf k)$ whatever the sets are. The Wigner-Seitz (WS) rule takes the $\mathbf R\in c$ of least $|\mathbf R|$, for every pair $mn$ alike. The minimal-distance (MD) rule takes those of least $|\mathbf R+\boldsymbol\tau_n-\boldsymbol\tau_m|$, with $\boldsymbol\tau_n$ the Wannier centres. The rules coincide for $m=n$. Both obey $S_{nm}(-c)=-S_{mn}(c)$, because $\mathbf R\to-\mathbf R$ with $m\leftrightarrow n$ reverses the vector whose length is minimised. With $\bar H_{nm}(-c)=\bar H_{mn}(c)^*$ this makes (2) Hermitian.

MD can also be applied in two stages: loop over WS vectors $\mathbf R$ with weight $1/\nu^{\rm WS}$, and for each find the $\mathbf T$ that minimise $|\mathbf R+\mathbf T+\boldsymbol\tau_n-\boldsymbol\tau_m|$. Each $\mathbf R$ of a class leads to the same set, and the outer weights add to 1, so the result is (2), provided the search over $\mathbf T$ is complete.

### A complete search

Both rules need all $\mathbf T=\sum_it_i\mathbf A_i$ that minimise $|\mathbf x+\mathbf T|$. Write $\mathbf x=\sum_if_i\mathbf A_i$ and $\mathbf B_i=\mathbf b_i/N_i$, so that $f_i+t_i=\mathbf B_i\cdot(\mathbf x+\mathbf T)/2\pi$.

1. Round: $t_i^0=-\mathrm{round}(f_i)$ and $\rho=|\mathbf x+\mathbf T^0|$. The minimum distance is at most $\rho$.
2. Every $\mathbf T$ within a tie tolerance $\epsilon$ of the minimum has $|\mathbf x+\mathbf T|\le\rho+\epsilon$, and the Cauchy-Schwarz inequality gives $|f_i+t_i|\le(\rho+\epsilon)|\mathbf B_i|/2\pi$. Enumerate this finite box.
3. Keep the $\mathbf T$ whose distance is within $\epsilon$ of the least one; their number is $\nu$.

Step 1 alone is not enough. For $\mathbf a_1=(1,0)$, $\mathbf a_2=(2.3,0.9)$ bohr, a $3\times2$ supercell and 300 random $\mathbf x$, the rounded vector is not the nearest in 125 cases. The box follows $\mathbf x$, so the result does not depend on how far from the origin a centre lies. The search is done once per class and pair, independently of the number of $\mathbf q$ points.

### Relabelling

Let $|n\mathbf R\rangle'=|n,\mathbf R+\mathbf L_n\rangle$ with lattice vectors $\mathbf L_n$, and $\mathbf D=\mathbf L_n-\mathbf L_m$. Then $\boldsymbol\tau_n'=\boldsymbol\tau_n+\mathbf L_n$. Translating bra and ket by $-\mathbf L_m$ gives $H'_{mn}(\mathbf R)=H_{mn}(\mathbf R+\mathbf D)$, and (1) gives $\bar H'_{mn}(c)=\bar H_{mn}(c+\mathbf D)$. For the true Hamiltonian the substitution $\mathbf R\to\mathbf R-\mathbf D$ yields $H'_{mn}(\mathbf q)=e^{-i\mathbf q\cdot\mathbf D}H_{mn}(\mathbf q)$, that is

$$H'(\mathbf q)=U^\dagger H(\mathbf q)U,\qquad U_{nn}=e^{-i\mathbf q\cdot\mathbf L_n}.\tag{3}$$

**MD obeys (3).** The new rule minimises $|\mathbf R+\boldsymbol\tau'_n-\boldsymbol\tau'_m|=|(\mathbf R+\mathbf D)+\boldsymbol\tau_n-\boldsymbol\tau_m|$ over $\mathbf R\in c$. As $\mathbf R$ runs over $c$, $\mathbf R+\mathbf D$ runs over $c+\mathbf D$, so $S'(c)=S(c+\mathbf D)-\mathbf D$ with the same $\nu$, and $\mu'_c=e^{-i\mathbf q\cdot\mathbf D}\mu_{c+\mathbf D}$. Then

$$H'^{\rm MD}_{mn}=\sum_c\bar H_{mn}(c+\mathbf D)\,e^{-i\mathbf q\cdot\mathbf D}\mu_{c+\mathbf D}=e^{-i\mathbf q\cdot\mathbf D}H^{\rm MD}_{mn}.$$

This holds for all $\mathbf q$, all data and all $\mathbf L_n$, and with a tolerance too, since the list of distances is the same. A centre known only modulo $\mathbf T$ is enough, because moving it by $\mathbf T$ is the case $\mathbf L_n=\mathbf T$. The proof used only that the rule sees the set of hop vectors, so any other rule with that property shares the result.

**WS does not.** Its sets ignore the centres, so $\mu'_c=\mu_c$ and, shifting the summation class,

$$H'^{\rm WS}_{mn}=\sum_c\bar H_{mn}(c+\mathbf D)\mu_c=\sum_c\bar H_{mn}(c)\,\mu_{c-\mathbf D}.\tag{4}$$

A changed matrix need not have changed eigenvalues, so the spectrum must be examined. Let there be at least two functions, move function 2 alone by $\mathbf L$, and treat ties without tolerance. The claim is that the WS bands are unchanged for all data if and only if $\mathbf L$ is a supercell vector.

If $\mathbf L=\mathbf T$, then $c-\mathbf L=c$ and (4) returns the same matrix. For the converse, equal eigenvalues imply equal $\mathrm{Tr}H^2=\sum_{mn}|H_{mn}|^2$. Only elements that link 2 to another function change. Take $\bar H_{12}(c)=h_c$ real and arbitrary and the other such elements zero, which is possible because any such numbers define a tight-binding Hamiltonian. The change of $\mathrm{Tr}H^2$ is

$$Q(\mathbf q)=2\sum_{c,c'}h_ch_{c'}\,\mathrm{Re}\left[\mu_{c-\mathbf L}\mu^*_{c'-\mathbf L}-\mu_c\mu^*_{c'}\right].$$

The coefficients are symmetric in $c,c'$, so $Q=0$ for all $h$ forces each to vanish at every $\mathbf q$.

1. For $c=c'$ this reads $|\mu_{c-\mathbf L}|^2=|\mu_c|^2$. The zone average of $|\mu_c|^2$ is $\nu/\nu^2=1/\nu$, because distinct plane waves are orthogonal. Hence $\nu(c-\mathbf L)=\nu(c)$. The class $[0]$ has the single vector $\mathbf r_0=0$, so every class $[j\mathbf L]$ has a single vector $\mathbf r_j$ and $\mu=e^{i\mathbf q\cdot\mathbf r_j}$.
2. For $c=[(j+1)\mathbf L]$, $c'=[j\mathbf L]$ it reads $\cos\mathbf q\cdot\mathbf s_j=\cos\mathbf q\cdot\mathbf s_{j-1}$ with $\mathbf s_j=\mathbf r_{j+1}-\mathbf r_j$. Validity at all $\mathbf q$ requires $\mathbf s_j=\pm\mathbf s_{j-1}$, so each $\mathbf s_j=\pm\mathbf s_0=\pm\mathbf r_1$.
3. Each $\mathbf s_j$ lies in $[\mathbf L]$. If one equals $-\mathbf r_1$, then $-\mathbf r_1$ is in $[\mathbf L]$ and as short as $\mathbf r_1$; uniqueness gives $-\mathbf r_1=\mathbf r_1=0$.
4. Otherwise $\mathbf r_j=j\mathbf r_1$. The vector $N\mathbf L$ is a supercell vector, so $\mathbf r_N=\mathbf r_0=0$ and again $\mathbf r_1=0$.

In both cases $\mathbf L\in[0]$. For any other $\mathbf L$ there is a $\mathbf q$ at which $Q$ is a nonzero quadratic form. With all elements present, real or complex, the change of $\mathrm{Tr}H^2$ at this $\mathbf q$ is a polynomial in their real and imaginary parts. It reduces to $Q$ when the $h_c$ are real and the other elements that link 2 to another function are zero, so it does not vanish identically, and its zeros have measure zero. The WS bands therefore change for all data outside a null set. They do not change at mesh points, or when all functions move by the same $\mathbf L$, since then $\mathbf D=0$.

### Size of the error

Insert (1) into (2) and subtract the true sum:

$$H^{\rm int}_{mn}(\mathbf q)-H_{mn}(\mathbf q)=\sum_{\mathbf R}H_{mn}(\mathbf R)\left[\mu_{[\mathbf R]}(\mathbf q)-e^{i\mathbf q\cdot\mathbf R}\right].$$

The bracket vanishes when $\mathbf R$ is the sole member of its set, and otherwise has modulus at most 2. Hence

$$|H^{\rm int}_{mn}-H_{mn}|\le\beta_{mn}=2\sum_{\mathbf R\ \text{not sole}}|H_{mn}(\mathbf R)|.\tag{5}$$

Weyl's inequality bounds each band error by the spectral norm of the difference, which is at most $\|\beta\|_F=(\sum\beta_{mn}^2)^{1/2}$. The true bands are the same in both labellings, so the WS change is at most $\|\beta\|_F+\|\beta'\|_F$.

If $|\mathbf x|<\ell/2$, then $|\mathbf x+\mathbf T|\ge\ell-|\mathbf x|>|\mathbf x|$ for $\mathbf T\neq0$. MD thus places correctly every hop shorter than $\ell/2$. WS is sure to do so for $|\mathbf R|<\ell/2$, and the triangle inequality guarantees this for hops shorter than $\ell/2-|\boldsymbol\tau_n-\boldsymbol\tau_m|$, a radius that shrinks as the labelled centres move apart. For fixed $\mathbf L$ both bounds tend to zero as $\ell$ grows, being tails of a convergent sum.

A short-range Hamiltonian belongs to the null set once the mesh is fine enough for its range and for the shift $\mathbf L$. If every nonzero $H(\mathbf R)$ is a sole vector in both labellings, $\beta=\beta'=0$ and WS is exact twice. A nearest-neighbour honeycomb model with hopping $-0.1$ Ha has $H_{AB}$ on $(0,0),(-1,0),(0,-1)$ in units of $\mathbf a_1,\mathbf a_2$. Moving B by $\mathbf a_1$ sends these to $(-1,0),(-2,0),(-1,-1)$. On a $6\times6$ mesh all are shorter than $\ell/2=3a$ and the bands do not change. On $4\times4$, $(-2,0)$ ties with $(2,0)$, and the largest change over eight random $\mathbf q$ is 0.095 Ha.

### Example: a honeycomb potential

One electron moves in $V=V_0\sum_{j=1}^3\cos\mathbf G_j\cdot\mathbf r$ with $\mathbf G_j=\mathbf b_1,\mathbf b_2,-\mathbf b_1-\mathbf b_2$, $\mathbf a_1=a(1,0)$, $\mathbf a_2=a(\tfrac12,\tfrac{\sqrt3}2)$, and model parameters $a=10$ bohr, $V_0=0.3$ Ha, so $|\mathbf G|=4\pi/(\sqrt3a)=0.7255$ bohr$^{-1}$. At the sites A $=(\tfrac13,\tfrac13)$ and B $=(\tfrac23,\tfrac23)$, in lattice coordinates, each cosine is $-\tfrac12$; these are the minima. The reference bands come from diagonalisation in plane waves with $|\mathbf k+\mathbf G|\le5|\mathbf G|$ (91 at $\Gamma$). This omits higher plane waves; raising the cutoff to $6|\mathbf G|$ moves the lowest levels at K by $8\times10^{-11}$ Ha. The two lowest bands lie at $-0.2019$ and $-0.0577$ Ha at $\Gamma$, touch at $-0.1531$ Ha at K $=(2\mathbf b_1+\mathbf b_2)/3$, and stay at least 0.123 Ha below the third at the same $\mathbf k$, for every $\mathbf k$ of a $24\times24$ mesh.

The Wannier gauge is a Löwdin projection, not maximal localisation. The Bloch sum of a Gaussian of width $\sigma=2$ bohr at site $\mathbf s_n$ has coefficients $e^{-\sigma^2Q^2/2}e^{-i\mathbf Q\cdot\mathbf s_n}$ at $\mathbf Q=\mathbf k+\mathbf G$. With $P$ its $2\times2$ overlap with the bands, $W=P(P^\dagger P)^{-1/2}$ and $H(\mathbf k)=W^\dagger EW$. The ratio of singular values of $P$ stays at or above 0.68 on the dense mesh, far from a singular projection. To relabel B, its Gaussian is moved by $\mathbf L$ and everything is recomputed.

On an $M\times M$ mesh the centres come from $z_{\mathbf b}=\langle w|e^{-i\mathbf b\cdot\mathbf r}|w\rangle$ for the three vectors $\mathbf b=\mathbf G_j/M$. For a function concentrated at $\boldsymbol\tau$ the phase $\phi_{\mathbf b}=-\arg z_{\mathbf b}$ approaches $\mathbf b\cdot\boldsymbol\tau$, and $\sum\mathbf b\mathbf b^T=\tfrac32b^2I$, so one defines $\boldsymbol\tau=(2/3b^2)\sum\mathbf b\,\phi_{\mathbf b}$. The branch of the third phase is taken nearest to minus the sum of the other two, and a $2\pi$ jump in $\phi_{\mathbf b_i/M}$ then shifts $\boldsymbol\tau$ by $\mathbf A_i$, which is harmless. For a function with threefold symmetry about $\mathbf s$, $\phi_{\mathbf b}-\mathbf b\cdot\mathbf s$ is the same angle $\theta$ for the three $\mathbf b$, up to multiples of $2\pi$. If $|\theta|<\pi/3$, as for a function well concentrated at $\mathbf s$, the branch rule makes these multiples add to zero. The three $\mathbf b$ also sum to zero, so $\boldsymbol\tau=\mathbf s$ up to a supercell vector. The $4\times4$ mesh gives A $=(5.000,2.887)$ and B $=(10.000,5.774)$ bohr.

**Rotation as relabelling.** The rotation $g$ by $120^\circ$ maps lattice coordinates $(x,y)\to(-x-y,x)$, so A goes to A$+(-1,0)$ and B to B$+(-2,0)$. The projected functions follow their Gaussians, which gives $H_{AB}(\mathbf R)=H_{AB}(g\mathbf R+(-1,0))=H'_{AB}(g\mathbf R)$, where the prime means B moved by $\mathbf L=(-1,0)$, while $H_{nn}(\mathbf R)=H_{nn}(g\mathbf R)$. Since $g$ preserves lengths and the supercell lattice, both rules give $H'(g\mathbf q)=H(\mathbf q)$. For MD, (3) turns this into $E(g\mathbf q)=E(\mathbf q)$. For WS it does not, and over 40 random $\mathbf q$ on $4\times4$ the largest $|E(g\mathbf q)-E(\mathbf q)|$ is $7.3\times10^{-4}$ Ha.

At K, $e^{i\mathbf K\cdot\mathbf R}=\omega^{2n_1+n_2}$ with $\omega=e^{2\pi i/3}$, and $g\mathbf K=\mathbf K-\mathbf b_1$ is equivalent to K. Then $H^{\rm MD}_{AB}(\mathbf K)=e^{-i\mathbf K\cdot\mathbf L}H^{\rm MD}_{AB}(\mathbf K)=\omega^2H^{\rm MD}_{AB}(\mathbf K)$, which forces zero. Inversion exchanges the sublattices, $H_{AA}(\mathbf R)=H_{BB}(-\mathbf R)$, and the real functions make $H_{BB}$ even in $\mathbf R$, so $H_{AA}=H_{BB}$. The gap at K is $2|H_{AB}(\mathbf K)|$, and MD keeps the Dirac point.

**The WS gap on $4\times4$.** K is off this mesh. The hop vector is $\mathbf R+(\tfrac13,\tfrac13)$, with squared length $(x^2+y^2+xy)a^2$. Comparing lengths in the 16 classes, the rules use 19 and 21 vectors and differ in five classes. Each contributes $\bar H_{AB}(\mu^{\rm WS}-\mu^{\rm MD})$.

- $[(2,0)]$: WS takes $\pm(2,0)$, MD takes $(-2,0)$, so the factor is $(\omega+\omega^2)/2-\omega^2=(\omega-\omega^2)/2$. For $[(0,2)]$ it is $(\omega^2-\omega)/2$. The mirror $x\leftrightarrow y$ makes the two $\bar H$ equal, and they cancel.
- $[(2,-1)]$: WS takes $(2,-1)$, MD also $(-2,-1)$, and the factor is $1-(1+\omega)/2$. The mirror class $[(-1,2)]$ gives $1-(1+\omega^2)/2$. With $\omega+\omega^2=-1$ the sum is $\tfrac32$.
- $[(1,1)]$: WS takes $(1,1)$, MD also $(-3,1)$ and $(1,-3)$, and the factor is $1-(1+\omega+\omega^2)/3=1$.

The discrete transform (1) gives $\bar H_{AB}(2,-1)=-1.9930\times10^{-4}$ and $\bar H_{AB}(1,1)=-1.9394\times10^{-4}$ Ha, so

$$E_{\rm gap}^{\rm WS}=2\,|{-2.9895}-1.9394|\times10^{-4}=9.858\times10^{-4}\ \text{Ha}=26.8\ \text{meV}.$$

The origin is plain in the class $[(1,1)]$. A $24\times24$ mesh gives $-6.39\times10^{-5}$ Ha for each of three equivalent hops of 23.09 bohr. Their sum, $-1.92\times10^{-4}$ Ha, is nearly all of $\bar H$, and WS loads it on one of the three.

The table lists $4\times4$ WS results in Ha. The error is the largest absolute deviation from the plane-wave bands over both bands and the 40 points; the change is measured from $\mathbf L=0$.

| $\mathbf L$ | gap at K | error | change |
|---|---|---|---|
| $(0,0)$ | $9.9\times10^{-4}$ | $8.9\times10^{-4}$ | 0 |
| $(-1,0)$ | $9.9\times10^{-4}$ | $9.9\times10^{-4}$ | $8.0\times10^{-4}$ |
| $(1,0)$ | $0.0351$ | $0.0214$ | $0.021$ |
| $(1,1)$ | $0.1261$ | $0.0533$ | $0.053$ |
| $(2,0)$ | $0.0351$ | $0.0222$ | $0.022$ |
| $(4,0)$ | $9.9\times10^{-4}$ | $8.9\times10^{-4}$ | rounding |

With MD the gap and the change are below $10^{-15}$ Ha in every row, and the error is $7.0\times10^{-4}$ Ha (19 meV). The row $(-1,0)$ is the rotated copy of the first, and $(4,0)$ is a supercell vector. The row $(2,0)$ equals $(-2,0)$ modulo $\mathbf T$, whose offset B$-$A $=(-5,1)/3$ follows from the offset $(4,1)/3$ of row $(1,0)$ by $g^2$ and the mirror. The mirror sends K to a point equivalent to $-$K, where the real $\bar H$ give the same levels, so the gaps agree.

The large gaps come mainly from the three nearest hops, $\bar h=-2.1753\times10^{-2}$ Ha. For $\mathbf L=(1,0)$ one of them lands on the tie $\pm(2,0)$ with factor $(\omega-\omega^2)/2=i\sqrt3/2$, an estimate $\sqrt3|\bar h|=0.0377$ Ha against 0.0351 Ha (956 meV). For $\mathbf L=(1,1)$ they land on $(-1,-1),(-2,-1),(-1,-2)$, and WS replaces the last two by $(2,-1),(-1,2)$. All three phases become 1 in place of $1,\omega,\omega^2$, an estimate $6|\bar h|=0.1305$ Ha against 0.1261 Ha. The estimates keep only the classes of these three hops.

**Convergence.** The next table gives errors in Ha, with the bound $\|\beta\|_F$ in parentheses. The bounds use $H(\mathbf R)$ from the $24\times24$ mesh, whose MD interpolant matches the directly projected $H(\mathbf q)$ to $5\times10^{-11}$ Ha at the 40 points. An entry 7.0e-4 means $7.0\times10^{-4}$.

| $M$ | MD | WS, $\mathbf L=0$ | WS, $(1,0)$ |
|---|---|---|---|
| 4 | 7.0e-4 (5.0e-3) | 8.9e-4 (6.5e-3) | 2.1e-2 (7.2e-2) |
| 6 | 1.0e-4 (8.3e-4) | 8.2e-5 (9.4e-4) | 7.8e-4 (3.1e-3) |
| 8 | 1.7e-5 (1.6e-4) | 1.6e-5 (1.9e-4) | 9.5e-5 (4.6e-4) |
| 12 | 7.3e-7 (7.5e-6) | 6.8e-7 (8.2e-6) | 1.9e-6 (1.7e-5) |

The bounds exceed the sampled errors by factors of about 3 to 12. In the compact labelling $\mathbf L=0$ the sampled WS error is slightly smaller than the MD error for $M=6,8,12$, although its bound is larger. Invariance is therefore not a statement that MD is more accurate at each point; in this model it says that MD gives, in every labelling, an error of the size WS reaches in a compact one. The WS change under $\mathbf L=(1,0)$ falls from $2.1\times10^{-2}$ to $1.8\times10^{-6}$ Ha. The WS gap for that labelling is $7.4\times10^{-5}$ Ha at $M=8$ and vanishes to rounding at $M=6$ and 12, where K is a mesh point.

**The tie tolerance.** The MD sets depend discontinuously on the centres: a small shift can break a tie and change the weights by a finite amount, for instance from $\tfrac12,\tfrac12$ to $1,0$. Displacing the B centre by $(8,6)\times10^{-4}$ bohr, of length $10^{-3}$ bohr, with $\bar H$ fixed and $\epsilon=10^{-6}$ bohr, opens a gap of $1.04\times10^{-3}$ Ha at K, as large as the WS gap. A shift $\delta$ changes each distance by at most $\delta$ and a difference of two by at most $2\delta$. A tolerance above $2\delta$ restores the ties, provided it stays below the spacing of inequivalent distances within a class by more than $2\delta$. With $\epsilon=10^{-2}$ bohr the gap returns to rounding level. Covariance under relabelling survives such noise as long as $\boldsymbol\tau'_n=\boldsymbol\tau_n+\mathbf L_n$ holds modulo $\mathbf T$. The symmetry argument needs more: $g$ must map the sets of nearest vectors onto one another. This holds for exact centres and, with noise, when the tolerance restores the ties.
